**Student:** Donors remove holes. How can adding them to Si:Ga expose the gallium under residual boron?

**Lecturer:** Take a model with two acceptor levels above the valence band edge: boron with density $N_1$ at $E_1$, gallium with density $N_2$ at $E_2>E_1$. I assume $E_1=$ 45 meV and $E_2=$ 70 meV. Free holes are nondegenerate, acceptors are independent, and all $N_d$ donors are ionised. Mass action gives acceptor $i$ the ionised fraction $p_i/(p+p_i)$, where

$$p_i=\frac{N_v}{g}e^{-E_i/kT},\qquad N_v=2\left(\frac{2\pi m kT}{h^2}\right)^{3/2}.$$

I assume $g=$ 4 and $m=$ 0.6 electron masses. Neutrality reads

$$p+N_d=\frac{N_1p_1}{p+p_1}+\frac{N_2p_2}{p+p_2}.$$

**Student:** That's a cubic.

**Lecturer:** So shrink it. Set $N_1=N_2=N$, assumed to be 10¹⁴ cm⁻³, and drop the free $p$ beside $N_d$; at 25 K, $p_1/N$ is 5.9 × 10⁻⁷. With $x=N_d/N$,

$$xp^2+(x-1)(p_1+p_2)p+(x-2)p_1p_2=0.$$

Let $S=\sqrt{(p_1+p_2)^2+12p_1p_2}$. The positive roots are:

| $N_d$ | closed form for $p$ | $p$ at 25 K (cm⁻³) | slope (meV) |
|---|---|---|---|
| $N/2$ | $(p_1+p_2+S)/2$ | 5.95 × 10⁷ | 45.0 |
| $N$ | $\sqrt{p_1p_2}$ | 1.80 × 10⁵ | 57.5 |
| $3N/2$ | $2p_1p_2/(p_1+p_2+S)$ | 543 | 70.0 |

Slope means $-d\ln p/d(1/kT)$ at fixed $N_v$. Here $p\propto N_v$, so I took it from $p/T^{3/2}$ at 20 and 25 K.

**Student:** At balance the donors have ionised all the boron. Why does $E_1$ survive?

**Lecturer:** Not quite all. Gallium releases a few holes and boron catches them. Neutral boron then matches ionised gallium: $p/(p+p_1)=p_2/(p+p_2)$, hence $p^2=p_1p_2$.

**Student:** You rigged the densities.

**Lecturer:** Then free them, with $0<N_d<N_1+N_2$. On cooling, $p_1$, $p_2$ and $p_2/p_1$ tend to zero. Below balance, gallium is neutral and boron supplies the charge $N_d$. Above it, boron is fully ionised and gallium supplies $N_d-N_1$. Thus

$$p\simeq\begin{cases}p_1(N_1-N_d)/N_d,&N_d<N_1\\ p_2(N_1+N_2-N_d)/(N_d-N_1),&N_d>N_1.\end{cases}$$

At $N_d=N_1$, the full neutrality condition rearranges to

$$p^2\left(1+\frac{N_1}{p+p_1}\right)\left(1+\frac{p_2}{p}\right)=N_2p_2.$$

For $p_2\ll p\ll p_1$ this becomes

$$p\simeq\sqrt{\frac{N_2p_2}{1+N_1/p_1}}.$$

My three rows reduce to these: $p_1$ and $p_2$ for $p_2\ll p_1$, and $\sqrt{p_1p_2}$ for $p_1\ll N$.

**Student:** And if boron really is a residual?

**Lecturer:** Keep $N_1=N$ and assume $N_2/N_1=$ 100. At balance and 25 K the formula gives 1.80 × 10⁶ cm⁻³; the full cubic gives 1.82 × 10⁶ cm⁻³.

**Student:** So the balanced slope is $(E_1+E_2)/2$, full stop?

**Lecturer:** Differentiate the balanced formula at fixed $N_v$:

$$-\frac{d\ln p}{d(1/kT)}=\frac{E_2}{2}+\frac{E_1}{2}\,\frac{N_1}{N_1+p_1}.$$

For $p_1\ll N_1$ that is $(E_1+E_2)/2$. On warming to $p_1\gg N_1$, with $p_2\ll p\ll p_1$ still satisfied, it passes to $E_2/2$: most released holes now stay in the band.

**Student:** Then what did the donors buy me?

**Lecturer:** Taking $N_d$ past $N_1$ changes the low-temperature slope from $E_1$ to $E_2$. That exposes gallium. The price in the equal-density model, from $N_d=N/2$ to $3N/2$ at 25 K, is a hole density smaller by a factor of 1.1 × 10⁵.